## Depletion width and efficiency of a blocked-impurity-band detector

**Premises.** A lateral Si:P model structure lies along $x$. An undoped blocking layer fills $0<x<t_B$. An implanted absorber of length $L$ follows, with uniform donor density $N_D$ and compensating acceptor density $N_A<N_D$. The fields depend on $x$ alone, the permittivity $\epsilon=\epsilon_r\epsilon_0$ is uniform, and built-in voltages are set to zero. Thermal ionisation is frozen out, so the neutral absorber contains $N_A$ negative acceptors and $N_A$ positive donors per volume.

The contact at $x=0$ is held at $V>0$ relative to the far contact. Positive donor charge moves by hopping towards the far contact and leaves a depleted width $w\le L$. There all donors are neutral and the charge density is $-qN_A$, with $q>0$. The field is zero beyond the depleted width.

### One charged plane

Put the whole depleted charge, $-qN_Aw$ per area, on one plane at the centre of the depleted width, $x_s=t_B+w/2$. By Gauss's law the field is $E=qN_Aw/\epsilon$ for $0<x<x_s$ and zero beyond. Hence

$$V=E\,x_s=\frac{qN_Aw}{\epsilon}\left(t_B+\frac w2\right),$$

or $w^2+2t_Bw-2\epsilon V/(qN_A)=0$. The positive root is

$$w=\sqrt{\frac{2\epsilon V}{qN_A}+t_B^2}-t_B .$$

### Comparison with the uniform charge

For an arbitrary charge density $\rho(x)$ with zero field at the far end $X$, integration by parts with $dE/dx=\rho/\epsilon$ gives

$$V=\int_0^X E\,dx=-\frac1\epsilon\int_0^X x\,\rho\,dx .$$

The voltage thus depends on the total charge and its centroid. The plane and the uniform charge share both, so they give the same $w$. Their fields differ inside the absorber: the uniform charge gives

$$E(x)=\frac{qN_A}{\epsilon}(t_B+w-x),\qquad t_B<x<t_B+w .$$

In the blocking layer both fields equal the peak value $E_{\max}=qN_Aw/\epsilon$.

### Efficiency

Light enters along $x$ through a transparent contact and blocking layer, within the implanted depth. A fraction $R$ is reflected at entry. With photoionisation cross-section $\sigma$ per neutral donor, the photon flux obeys $d\Phi/dx=-\sigma N_D\Phi$. If each photon absorbed in the depleted width yields one collected electron, and no other photon does, a single pass gives

$$\eta=(1-R)\left(1-e^{-\sigma N_Dw}\right).$$

For uniform light falling normally on the absorber's top surface, the path is the implanted depth $d$, and $w/L$ is the collecting fraction of the area. With the same $R$,

$$\eta_{\rm top}=(1-R)\frac wL\left(1-e^{-\sigma N_Dd}\right).$$

### Numbers

The compiled static dielectric constant of silicon at 300 K is $\epsilon_r=$ 11.7 (Ioffe Institute); the model assumes this value at its operating temperature. The other parameters are also assumed:

| Parameter | Value |
|---|---|
| $N_D$ | 5 × 10¹⁷ cm$^{-3}$ |
| $N_A$ | 10¹³ cm$^{-3}$ |
| $t_B$ | 4 µm |
| $L$ | 20 µm |
| $d$ | 1 µm |
| $V$ | 1 V |
| $\sigma$ | 10⁻¹⁵ cm$^2$ |
| $R$ | 0.3 |

The plane model gives $w=$ 8.05 µm, which is less than $L$, and $E_{\max}=$ 1250 V/cm. The field of the uniform charge, integrated over both layers with this $w$, returns 1.00 V, the applied voltage. The efficiencies are $\eta=$ 0.232 and $\eta_{\rm top}=$ 0.0137.